# Why a symmetric semiconductor ring laser picks one circulation direction

A semiconductor ring laser can be built so that light circulating clockwise and light circulating counterclockwise have the same path, loss and gain medium. Nothing in the structure prefers a direction, and equal intensities in both are a possible steady state. Yet such a laser can emit almost entirely in one direction. The question is what makes the equal state unstable, and how strong that cause is beside the effects that oppose or bias it.

## The contest between two waves

Assume one longitudinal mode, one polarization, identical properties for both directions and, for now, no backscattering. Let $S_1,S_2$ be the photon densities of the two waves, $N$ the mean carrier density, $\tau$ its lifetime, $J$ the pump rate per volume and $\gamma$ the photon loss rate. The uncompressed modal gain rate is $G(N)=\xi v_g a(N-N_{tr})$, with confinement factor $\xi$, group velocity $v_g$, differential gain $a$ and transparency density $N_{tr}$. The algebra is in atomic units, but no $\hbar$ appears, so it holds in any consistent units.

Each wave reduces its own gain through a coefficient $s$ and the other's through $c$:

$$\dot S_1=[G(1-sS_1-cS_2)-\gamma]S_1,\qquad \dot S_2=[G(1-sS_2-cS_1)-\gamma]S_2,$$

$$\dot N=J-\frac N\tau-\frac G\xi\left[S_1+S_2-s(S_1^2+S_2^2)-2cS_1S_2\right].$$

The last bracket is the stimulated emission into both waves. In the equal state $S_1=S_2=S_0$ gain balances loss, $Gx=\gamma$ with $x=1-(s+c)S_0$.

Put $S_1=S_0+u$, $S_2=S_0+v$, add $n$ to $N$, and keep first-order terms. With $G'=dG/dN$,

$$\dot u=S_0[G'xn-G(su+cv)],\qquad \dot v=S_0[G'xn-G(sv+cu)].$$

**The difference.** Subtracting removes $n$, because a change in mean carrier density serves both waves alike:

$$\frac{d}{dt}(u-v)=\Gamma(u-v),\qquad \Gamma=GS_0(c-s).$$

**The sum.** For $p=u+v$, addition and the linearized carrier equation give

$$\dot p=-G(1-x)p+2S_0G'x\,n,$$

$$\dot n=-\frac G\xi(2x-1)p-\left(\frac1\tau+\frac{2S_0G'x}{\xi}\right)n,$$

where $(s+c)S_0=1-x$ was used. The trace is negative. The determinant is

$$\frac{G(1-x)}\tau+\frac{2S_0GG'x}{\xi}\left[(1-x)+(2x-1)\right]=\frac{G(1-x)}\tau+\frac{2S_0GG'x^2}{\xi}>0 .$$

The sum therefore relaxes, and the difference decides: the equal state is stable for $c<s$ and unstable for $c>s$. Depletion of the mean carrier density fixes the total power but cannot choose a direction.

## Why cross-saturation is the stronger

The counterpropagating waves interfere. With field $E_1e^{ikz}+E_2e^{-ikz}$ and $S_j=|E_j|^2$, the local intensity is

$$I(z)=S_1+S_2+E_1E_2^*e^{2ikz}+E_1^*E_2e^{-2ikz}.$$

**Contribution of fast compression.** Light heats the carriers and burns holes in their energy distribution. Let this reduce the local gain by a factor $1-\varepsilon I(z)$. To find the effect on wave 1, multiply $I$ by the field and by $e^{-ikz}$, then average over $z$. The uniform part gives $(S_1+S_2)E_1$. The ripple $E_1E_2^*e^{2ikz}$ acting on $E_2e^{-ikz}$ gives a further $|E_2|^2E_1=S_2E_1$. Thus wave 1 sees

$$1-\varepsilon(S_1+2S_2).$$

The extra $S_2$ is light of wave 2 scattered into wave 1 by the gain grating that both have written, with a phase that opposes wave 1. A single wave writes no grating, so self-saturation has no such term.

Diffusion weakens the grating. If the compression relaxes in a time $\tau_f$ and spreads with diffusion coefficient $D_f$, its component at wavenumber $2k$ obeys $\tau_f\dot h_2=\varepsilon E_1E_2^*-(1+4k^2D_f\tau_f)h_2$. In the steady state a fraction $\eta=1/(1+4k^2D_f\tau_f)$ survives, and the cross coefficient is $\varepsilon(1+\eta)$.

**Contribution of the carrier density.** Stimulated emission also burns a ripple $n_2e^{2ikz}$ plus its conjugate into the carrier density. To leading order in the photon density,

$$\dot n_2=-v_ga(N-N_{tr})E_1E_2^*-\left(4k^2D_a+\frac1\tau\right)n_2,$$

where $D_a$ is the ambipolar diffusion coefficient, since electrons and holes must move together. Set $\dot n_2=0$, as the grating follows the waves quickly. The relative gain change for wave 1 is $n_2E_2/[(N-N_{tr})E_1]=-v_gaS_2/(4k^2D_a+1/\tau)$. Altogether

$$s=\varepsilon,\qquad c-s=\varepsilon\eta+\frac{v_ga}{4k^2D_a+1/\tau}>0 .$$

A gain grating also carries an index grating, which multiplies the scattered field by $1+i\alpha$, with $\alpha$ the linewidth enhancement factor. For simplicity the same $\alpha$ is used for carrier-density changes and for fast compression, although their index responses can differ. While the grating stays aligned with the interference pattern, the imaginary part shifts phase and leaves these intensity equations unchanged.

## Weighing the two gratings

Take a 1550 nm InGaAsP ring at 300 K with the following round parameters:

- mode index 3.3, group index 3.7, $\alpha=3$;
- $a=3\times10^{-16}$ cm², $N_{tr}=10^{18}$ cm⁻³, $\xi=0.1$;
- distributed loss 20 cm⁻¹, so $\gamma=162$ ns⁻¹;
- $\tau=1$ ns, $\tau_f=0.1$ ps, $\varepsilon=10^{-17}$ cm³;
- active region 1 mm long, 2000 nm wide and 100 nm thick.

The pump is twice the threshold value calculated without compression, which means 107 mA.

The diffusion coefficients follow from mobilities of 2000 and 100 cm²/Vs for electrons and holes. For each band define $q=n\,dF/dn$, with $F$ the Fermi level in volts and $n$ the band's carrier density. Then $D_e=\mu_eq_e$ and $D_a=\mu_e\mu_h(q_e+q_h)/(\mu_e+\mu_h)$. Parabolic bands with masses of 0.05 and 0.45 free-electron masses, filled to the threshold density $1.67\times10^{18}$ cm⁻³, give $D_e=146$ and $D_a=9.6$ cm²/s.

For the fast grating I take $D_f=D_e$: a disturbance of the electron energies carries no net charge, so the holes need not hold it back. With $4k^2=7.16\times10^{10}$ cm⁻²,

$$4k^2D_e\tau_f=1.05,\quad \eta=0.49;\qquad 4k^2D_a=688\ \text{ns}^{-1}.$$

The fast grating contributes $4.9\times10^{-18}$ cm³ to $c-s$ and the carrier grating $3.5\times10^{-18}$ cm³, or 58% and 42%. The carrier grating is strongly washed out, but the saturation behind it is much larger than $\varepsilon$, so it still counts. Together they give $c/s=1.84$.

Gain and carrier balance give $S_0=5.11\times10^{14}$ cm⁻³ and $G=164.4$ ns⁻¹. Hence

$$\Gamma=164.4\times(5.11\times10^{14})\times(8.42\times10^{-18})=0.71\ \text{ns}^{-1},$$

a growth time of 1.4 ns, or $\hbar\Gamma=4.7\times10^{-7}$ eV.

This can be compared with a calculation that assumes neither $s$ nor $c$. The carrier density and compression were represented at 12 points across one grating period, coupled to the two fields, and linearized numerically about the equal state. The largest growth rate is 0.696 ns⁻¹, 1.6% below the formula. With both diffusion coefficients raised twentyfold and the other parameters held fixed, it falls to 0.053 ns⁻¹. Removing the gratings thus removes most of the instability.

The value of $\eta$ is uncertain. The electron momentum relaxation time implied by the mobility, $\mu_em_e/e\approx0.06$ ps with $m_e$ the electron's effective mass, is not much shorter than $\tau_f$, and the electron mean free path is about $1.3/(2k)$. Diffusion therefore overstates the washout of the fast grating: an estimate with a single electron speed and isotropic scattering gives $\eta\approx0.64$ and $\Gamma\approx0.83$ ns⁻¹. With no washout of that grating $\Gamma$ would be 1.14 ns⁻¹; with the fast grating absent and $S_0$ held fixed, about 0.30 ns⁻¹. The time $\tau_f=0.1$ ps suits the burning of holes in the energy distribution, while carrier heating relaxes more slowly. With 0.7 ps for the whole compression, the spatially resolved calculation gives 0.39 ns⁻¹. The sign survives in all these cases.

## From small lead to one direction

Linear growth does not yet show where the laser ends. Divide each intensity equation by its own intensity and subtract. Loss and common gain cancel:

$$\frac{d}{dt}\ln\frac{S_1}{S_2}=G(c-s)(S_1-S_2).$$

For $c>s$ and $G>0$ the leading wave keeps its lead and the ratio grows, even while $N$ varies. For $c<s$ the same equation draws an unequal pair back towards equality. For $c=s$ it leaves the ratio unchanged.

In the one-way state $S_2=0$, $S_1=S$, the balance is $G(1-sS)=\gamma$. A trace of wave 2 obeys

$$\dot S_2=[G(1-cS)-G(1-sS)]S_2=-\Gamma_uS_2,\qquad \Gamma_u=GS(c-s).$$

It dies out for $c>s$. The strong wave and the carriers obey the earlier sum equations with $2S_0$ replaced by $S$ and $x$ by $1-sS$, so they relax too. Both one-way states are stable, and each is the mirror image of the other.

Here $S=1.02\times10^{15}$ cm⁻³ and $\Gamma_u=1.41$ ns⁻¹, nearly twice $\Gamma$ because one wave now holds about as many photons as the two held together, while $G$ is slightly lower. Integrating the spatially resolved equations in time from $S_1=1.01S_0$, $S_2=0.99S_0$ gives

| Time (ns) | $S_2/S_1$ |
|---|---|
| 0 | 0.98 |
| 4 | 0.72 |
| 8 | 0.034 |
| 12 | $1.4\times10^{-4}$ |

The late decay rate of the weak wave is 1.39 ns⁻¹.

## Against it: backscattering

Roughness and reflections feed each wave into the other. Write

$$\dot E_1=\frac{1+i\alpha}2[G(1-sS_1-cS_2)-\gamma]E_1+KE_2,\qquad K=k_d+ik_c,$$

and the same for $E_2$ with labels exchanged. Perturb the state $E_1=E_2$ by factors $1+w$ and $1-w$, where $w=b+i\phi$. Then $S_{1,2}\approx S_0(1\pm2b)$, and the net gain of wave 1 changes by $2\Gamma b$. The coupling term relative to $E_1$ is $K(1-w)/(1+w)\approx K-2Kw$, whose constant part belongs to the steady state. Hence $\dot w=(1+i\alpha)\Gamma b-2Kw$, or

$$\dot b=(\Gamma-2k_d)b+2k_c\phi,\qquad \dot\phi=(\alpha\Gamma-2k_c)b-2k_d\phi .$$

For $k_c=0$ the rates are $\Gamma-2k_d$ and $-2k_d$. The equal state becomes stable when $k_d>\Gamma/2=0.35$ ns⁻¹: backscattering then restores balance faster than saturation destroys it. The state $E_1=-E_2$ follows from $K\to-K$.

In general stability needs a negative trace, $\Gamma<4k_d$. So $|k_d|<\Gamma/4$ is enough to keep both equal states unstable. That alone does not guarantee a one-way final state.

For $k_d=0.01$ and $k_c=0.1$ ns⁻¹ the resolved model gives growth rates of 1.04 ns⁻¹ for $E_1=E_2$ and 0.37 ns⁻¹ for $E_1=-E_2$, against 0.70 ns⁻¹ without backscattering. This is no small change. To first order in $K$ the growth rate shifts by $2(\alpha k_c-k_d)$, so $\alpha$ magnifies the conservative part $k_c$. Neglecting it in the growth rate requires $2\alpha|k_c|\ll\Gamma$, whereas here $2\alpha k_c=0.6$ ns⁻¹. At this $K$ first order itself is no longer accurate: it predicts shifts of $\pm0.58$ ns⁻¹ against the $+0.34$ and $-0.33$ ns⁻¹ found, and about $E_1=-E_2$ the imbalance grows while oscillating at about 0.6 rad/ns.

For this $K$ the final state is still nearly one-way. The weak field settles where $(1+i\alpha)\Gamma_uE_2/2=KE_1$, so

$$\frac{S_2}{S_1}=\frac{4|K|^2}{(1+\alpha^2)\Gamma_u^2}=\frac{4\times0.0101}{10\times1.41^2}=0.0020 .$$

Time integration of the resolved model from the same one-percent lead ends at $S_2/S_1=0.0021$. This value depends on the shared $\alpha$: if fast compression changed the gain but not the index, the ratio would be 0.008.

## What selects the direction

**Spontaneous emission.** Let it add $R$ photons per unit time to each wave. Read the linear gain as emission proportional to $N$ minus absorption proportional to $N_{tr}$. The spontaneous rate into a mode equals its stimulated emission rate per photon, which is the net gain rate times $N/(N-N_{tr})$. Near threshold the net gain rate is $\gamma$, so $R=\gamma N_{th}/(N_{th}-N_{tr})=405$ ns⁻¹, where $N_{th}$ is the threshold density. This reading of the linear gain is rough: the occupations of the parabolic bands used above give a factor of about 1.4 at the gain peak instead of 2.5, which would lower $R$ to about 220 ns⁻¹ and the equivalent initial imbalance found below from 1.7% to 1.2%. Random field increments with mean square $R\,dt$ give a photon number $M$ a variance $2RM\,dt$. With $M_0=1.02\times10^6$ photons per wave, the imbalance $y=(S_1-S_2)/(S_1+S_2)$ therefore gains variance at the rate $4RM_0/(2M_0)^2=R/M_0$, while growth multiplies what is present:

$$\frac{d\langle y^2\rangle}{dt}=2\Gamma\langle y^2\rangle+\frac R{M_0},\qquad \langle y^2\rangle=\frac R{2\Gamma M_0}(e^{2\Gamma t}-1).$$

The prefactor is $2.8\times10^{-4}$, equivalent to an initial imbalance of 1.7%. Starting from equality, the formula gives an rms imbalance of 0.045 after 1.5 ns, as do 4000 simulated noisy trajectories of the rate equations. Extended to an imbalance of 0.5, where it is only an estimate, it gives a choice time of about 5 ns.

Noise also keeps the losing wave alight. Supply $R$ and decay $\Gamma_u$ leave $R/\Gamma_u=287$ photons there, about $1.4\times10^{-4}$ of the strong wave. This is well below the backscattered light.

**Unequal loss.** A loss difference adds $\gamma_2-\gamma_1$ to the rate of $\ln(S_1/S_2)$, which is $2y$ for small $y$. Thus $\dot y=\Gamma y+(\gamma_2-\gamma_1)/2$. The bias matches the 1.7% noise seed when $|\gamma_2-\gamma_1|=2\Gamma\times0.017=0.024$ ns⁻¹, about $1.5\times10^{-4}$ of $\gamma$. This estimate belongs to a laser prepared in the equal lasing state. When the pump is instead switched on suddenly from below threshold, the waves grow out of spontaneous emission with an initial imbalance of order one, and so small a loss difference hardly affects the choice. A slow ramp is different. Just above threshold $\Gamma$ is still small and noise lets the waves exchange the lead many times, so even a small loss difference has time to favour one direction. In a simulation with a loss difference of 0.024 ns⁻¹ and the total photon number raised linearly to its full value, the wave with lower loss wins about 53% of starts for a rise time of 10 ns and 86% for 3 µs when backscattering is neglected. In the slow ramp the choice is then complete before the growth rate has reached about 0.1 ns⁻¹, no larger than the $|K|$ used above, so backscattering cannot be ignored there: with $K=0.01+0.1i$ ns⁻¹ and the shared $\alpha$ the 3 µs figure falls to about 70%, while the 10 ns figure stays near 53%. How often a device starts in the same direction therefore depends on the speed of the switch-on and on the backscattering as well as on its asymmetry.

## The model beside a real ring

The parameters are rough values for a bulk InGaAsP laser near room temperature, not a fit to one device. Weak backscattering is an assumption that a real ring can break: the chosen $K$ describes a low-reflection ring, and couplers or rough sidewalls can exceed it. With the shared $\alpha$, even this $K$ moves the growth rate by about half in either direction. For a stronger $K=0.033+0.44i$ ns⁻¹ the resolved model settles at $S_2/S_1=0.044$. If fast compression has no index response, the same $K$ leaves the two waves still exchanging the lead after 45 ns, so one-way emission is not assured.

Two other changes matter little. Replacing the compression factor $1-h$ by $1/(1+h)$, with $h$ the local compression, lowers the resolved growth rate from 0.696 to 0.688 ns⁻¹. Raising the temperature to 350 K in the diffusion coefficients alone, with mobilities and gain held fixed, lowers the formula's value from 0.71 to 0.69 ns⁻¹. Carrier degeneracy cannot be dropped: nondegenerate diffusion coefficients would give 1.19 ns⁻¹, 69% too high within this model. The parabolic conduction band is itself an approximation, since the electron Fermi level lies about 0.1 eV above the band edge: a nonparabolicity of 1.1 eV⁻¹, with mobilities held fixed, lowers $D_e$ to 123 and $D_a$ to 8.5 cm²/s and raises $\Gamma$ from 0.71 to 0.78 ns⁻¹. Competition among several longitudinal modes lies outside the calculation.
